# Small-Wave-Number Limit of Screened Local Pseudopotentials

A local pseudopotential $v(r)$ is the potential energy of a valence electron in the field of one ion. Near the ion its shape depends on how the core is modelled. Far away it has the Coulomb tail $-Z/r$, where $Z$ is the valence. This problem asks how much of the core survives at long wavelengths once the conduction electrons of a metal have screened the ion.

Hartree atomic units are used. The electrons form a three-dimensional, unpolarized free-electron gas of density $n$ at zero temperature, and the perturbation is static. The Fermi wave number and energy are

$$k_F=(3\pi^2n)^{1/3},\qquad E_F=\frac{k_F^2}{2}.$$

With $\Omega$ the volume per ion, the bare form factor is

$$v(q)=\frac1\Omega\int v(r)\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r ,$$

which is an energy. The deviation from a pure Coulomb potential, $u(r)=v(r)+Z/r$, is assumed to be absolutely integrable over space.

The numerical example is a model metal with $Z=3$ and $r_s=2.5$ bohr, where $r_s$ is the radius of a sphere holding one electron on average. This gives $n=0.015279$ bohr$^{-3}$, $\Omega=Z/n=196.35$ bohr$^3$, $k_F=0.76766$ bohr$^{-1}$ and $E_F=0.29465$ hartree. Three cores are compared:

- **Empty core:** $v=0$ for $r<r_c$ and $v=-Z/r$ outside, with $r_c=1.2$ bohr.
- **Well:** $v=-D$ for $r<R$ and $v=-Z/r$ outside, with $R=2$ bohr and $D=1$ hartree.
- **Soft core:** $v=-Z\,\mathrm{erf}(r/a)/r+Be^{-r^2/a^2}$, with $a=1$ bohr and $B=2$ hartree.

## (a) The bare form factor

**Find the behaviour of $v(q)$ at small $q$, and identify where the core enters.**

**Solution.** Write $v=-Z/r+u$. The Fourier integral of the tail does not converge absolutely, so it is defined with a factor $e^{-\eta r}$ and the limit $\eta\to0^+$ at fixed $q\neq0$. The angular average of $e^{-i\mathbf q\cdot\mathbf r}$ is $\sin(qr)/(qr)$, hence

$$-Z\int\frac{e^{-\eta r}}{r}e^{-i\mathbf q\cdot\mathbf r}d^3r
=-\frac{4\pi Z}{q}\int_0^\infty e^{-\eta r}\sin(qr)\,dr
=-\frac{4\pi Z}{q^2+\eta^2}\to-\frac{4\pi Z}{q^2}.$$

For the remainder, $|u\,e^{-i\mathbf q\cdot\mathbf r}|=|u|$ is integrable, so the limit $q\to0$ may be taken under the integral. Therefore

$$v(q)=-\frac{4\pi Z}{\Omega q^2}+\frac{\beta}{\Omega}+o(1),\qquad \beta=\int\left[v(r)+\frac Zr\right]d^3r. \tag{1}$$

The divergent term knows only the valence. The core first appears in the finite term $\beta/\Omega$.

For the empty core, $u=Z/r$ inside $r_c$, so $\beta=4\pi Z\int_0^{r_c}r\,dr=2\pi Zr_c^2$. At $q=0.05\,k_F=0.03838$ bohr$^{-1}$ the two terms of (1) are

$$-\frac{4\pi(0.015279)}{(0.03838)^2}+\frac{2\pi(3)(1.2)^2}{196.35}\approx-130.3+0.14\approx-130.2\ \text{hartree},$$

in agreement with the value $-130.184$ hartree obtained by quadrature.

## (b) Linear screening

**Relate the screened form factor $w(q)$ to $v(q)$ and to the density response of independent electrons.**

**Solution.** For $N$ ions at positions $\mathbf R_j$ in the volume $N\Omega$, the ionic potential has the Fourier component $S(\mathbf q)v(q)$, with $S(\mathbf q)=N^{-1}\sum_je^{-i\mathbf q\cdot\mathbf R_j}$. In linear response every induced component carries the same factor $S$, which can be divided out. Let $\nu(q)$ be the induced electron number density and $w(q)$ the total potential energy, both per unit $S$.

In the Hartree approximation an electron feels the ions and the electrostatic potential energy $\phi$ of the induced density. Poisson's equation is $\nabla^2\phi=-4\pi\,\delta n$, with a positive $\phi$ for an excess of electrons, because electrons repel each other. In Fourier space $-q^2\phi=-4\pi\nu$, so

$$w=v+\frac{4\pi}{q^2}\nu,\qquad \nu=\chi_0(q)\,w .$$

The second relation defines $\chi_0$, the response of independent electrons to the total potential. Eliminating $\nu$ gives

$$w(q)=\frac{v(q)}{\varepsilon(q)},\qquad \varepsilon(q)=1-\frac{4\pi}{q^2}\chi_0(q). \tag{2}$$

## (c) The response function

**Derive $\chi_0(q)$ for the free-electron gas and its small-$q$ expansion. Obtain the Thomas-Fermi counterpart as well.**

**Solution.** Apply the weak potential $w(e^{i\mathbf q\cdot\mathbf r}+e^{-i\mathbf q\cdot\mathbf r})$ with real $w$. With $\epsilon_k=k^2/2$ and normalization volume $V$, first-order perturbation theory gives

$$\psi_{\mathbf k}=\frac{1}{\sqrt V}\left[e^{i\mathbf k\cdot\mathbf r}+\frac{w\,e^{i(\mathbf k+\mathbf q)\cdot\mathbf r}}{\epsilon_{\mathbf k}-\epsilon_{\mathbf k+\mathbf q}}+\frac{w\,e^{i(\mathbf k-\mathbf q)\cdot\mathbf r}}{\epsilon_{\mathbf k}-\epsilon_{\mathbf k-\mathbf q}}\right].$$

The coefficient of $e^{i\mathbf q\cdot\mathbf r}$ in $|\psi_{\mathbf k}|^2$ is, to first order,

$$\frac wV\left[\frac1{\epsilon_{\mathbf k}-\epsilon_{\mathbf k+\mathbf q}}+\frac1{\epsilon_{\mathbf k}-\epsilon_{\mathbf k-\mathbf q}}\right].$$

Sum over the occupied states with a factor 2 for spin. Replacing $\mathbf k$ by $-\mathbf k$ in the second term makes it equal to the first. Since $\epsilon_{\mathbf k}-\epsilon_{\mathbf k+\mathbf q}=-(\mathbf k\cdot\mathbf q+q^2/2)$,

$$\chi_0=-4\,\mathrm P\!\int_{k<k_F}\frac{d^3k}{(2\pi)^3}\frac1{\mathbf k\cdot\mathbf q+q^2/2}.$$

The principal value P is justified because two occupied states $\mathbf k$ and $\mathbf k+\mathbf q$ contribute opposite terms: their mutual mixing leaves the density unchanged, even when their energies are nearly equal.

With $t$ the cosine of the angle between $\mathbf k$ and $\mathbf q$, the prefactor is $4\cdot2\pi/(2\pi)^3=1/\pi^2$, and

$$\chi_0=-\frac1{\pi^2}\int_0^{k_F}\!k^2dk\int_{-1}^{1}\frac{dt}{kqt+q^2/2}
=-\frac1{\pi^2q}\int_0^{k_F}k\ln\left|\frac{k+q/2}{k-q/2}\right|dk .$$

Set $b=q/2$. An antiderivative of the integrand is

$$\frac{k^2-b^2}{2}\ln\left|\frac{k+b}{k-b}\right|+bk .$$

Indeed, differentiating the logarithm gives $-2b/(k^2-b^2)$, which contributes $-b$ and cancels the derivative of $bk$. The antiderivative vanishes at $k=0$. Inserting the upper limit, with $q=2b$ and $x=b/k_F=q/(2k_F)$,

$$\chi_0=-N_0F(x),\qquad N_0=\frac{k_F}{\pi^2},\qquad
F(x)=\frac12+\frac{1-x^2}{4x}\ln\left|\frac{1+x}{1-x}\right|. \tag{3}$$

This is the Lindhard response. Since $n=k_F^3/(3\pi^2)$, one also has $N_0=3n/(2E_F)=dn/dE_F$, the density of states at the Fermi level per volume for both spins.

At small $x$ the logarithm is $2(x+x^3/3+\dots)$, so

$$F=\frac12+\frac{1-x^2}{2}\left(1+\frac{x^2}{3}+\dots\right)=1-\frac{x^2}{3}+\dots=1-\frac{q^2}{12k_F^2}+\dots \tag{4}$$

Thomas-Fermi theory assigns to each point the Fermi energy of a uniform gas with the local density. Equilibrium requires $E_F(n+\delta n)+w=\mu$ with constant $\mu$. For a perturbation with $q\neq0$ the chemical potential does not change in first order, so $(dE_F/dn)\,\delta n=-w$ and $\chi_0=-N_0$. This is (3) with $F=1$.

Both cases are covered by

$$\varepsilon(q)=1+\frac{k_{TF}^2F}{q^2},\qquad k_{TF}^2=4\pi N_0=\frac{6\pi n}{E_F}. \tag{5}$$

The accompanying program tests (3) by diagonalizing electrons in a weak cosine potential and filling the states. At $q=0.7\,k_F$, for example, both routes give $-\chi_0/N_0=0.95811$.

## (d) The long-wavelength limit

**Find $\lim_{q\to0}w(q)$ for a neutral metal, evaluate it for the model, and explain its meaning and its limits of validity.**

**Solution.** Put (1) and (5) into (2), and multiply numerator and denominator by $q^2$:

$$w(q)=\frac{-4\pi Z/\Omega+\beta q^2/\Omega+o(q^2)}{q^2+k_{TF}^2F}. \tag{6}$$

Both parts are now finite at $q=0$. Since $F\to1$ in either theory,

$$w(q)\to-\frac{4\pi Z}{\Omega k_{TF}^2}=-\frac{Z/\Omega}{N_0}.$$

Neutrality means $Z/\Omega=n$. With $N_0=3n/(2E_F)$,

$$\boxed{\lim_{q\to0}w(q)=-\frac n{N_0}=-\frac23E_F} \tag{7}$$

The core has dropped out because its finite contribution is divided by a dielectric function that diverges as $q^{-2}$. The valence has dropped out except through the electron density. For the model,

$$-\frac{0.015279}{0.077781}\approx-0.1964\ \text{hartree}\approx-5.345\ \text{eV}.$$

**Meaning.** In this limit $\nu=-N_0w\to n$. If the ion density is modulated slowly by a small relative amount $s$, the electron density follows with the same relative amount. The local Fermi energy then rises by $s\,dE_F/d\ln n$. Constancy of the chemical potential requires an opposite potential, so the potential per unit $s$ is $-dE_F/d\ln n$. Since $E_F\propto n^{2/3}$, this is $-\tfrac23E_F$.

The same picture shows where linearity ends. For a finite slow modulation the local-density argument gives

$$w_s=-E_F\left[(1+s)^{2/3}-1\right]=-\frac23E_F\,s\left(1-\frac s6+\dots\right).$$

Linear response therefore needs $|s|\ll1$ here. The limit (7) does not show that linear response is accurate close to a single ion, where the potential is strong.

In linearized Thomas-Fermi theory the result can also be read in real space: the volume integral of the screened potential of one ion, divided by $\Omega$, equals $w(q\to0)$. A finite-difference solution of the radial screening equation gives $-0.1964$ hartree for all three cores.

**Conditions.**

- *Neutrality.* The last step used $Z/\Omega=n$. An ion of valence $Z_i$ in a gas of given density $n$, still normalized to $\Omega$, has the limit
$$-\frac{Z_i/\Omega}{N_0}=-\frac23E_F\,\frac{Z_i}{n\Omega}.$$
With $Z_i=2$ in the model gas, where $n\Omega=3$, this is $-0.1310$ hartree.
- *Metallic response.* The density of states $N_0$ must be nonzero. If $\chi_0$ vanished as $q^2$, then (2) would give a finite $\varepsilon(0)$, and $w(q)$ would keep the divergence of the bare form factor.
- *A limit, not a mean value.* Equation (7) concerns $q\to0$ with $q\neq0$. The derivation does not determine the average potential of a crystal, which is the component at $q=0$ and depends on the choice of energy zero.

## (e) Where the core returns

**Find the first correction to (7) in powers of $q$, and compare the three cores.**

**Solution.** Insert (4) into the denominator of (6):

$$q^2+k_{TF}^2F=k_{TF}^2\left[1+q^2\left(\frac1{k_{TF}^2}-\frac1{12k_F^2}\right)+\dots\right].$$

Use $Z/\Omega=n$ to factor the numerator:

$$-4\pi n\left[1-\frac{\beta q^2}{4\pi Z}+o(q^2)\right].$$

The prefactors combine to $-4\pi n/k_{TF}^2=-\tfrac23E_F$. Expanding the quotient to order $q^2$ gives

$$w(q)=-\frac23E_F\left[1-Cq^2+o(q^2)\right],\qquad
C=\frac{\beta}{4\pi Z}+\frac1{k_{TF}^2}-\frac1{12k_F^2}. \tag{8}$$

In Thomas-Fermi screening $F=1$, and the last term of $C$ is absent. The two theories thus share the limit but differ at order $q^2$.

The core integrals are as follows.

- *Empty core:* $\beta/(4\pi Z)=r_c^2/2=0.7200$ bohr$^2$.
- *Well:* here $u=Z/r-D$ inside $R$, so
$$\frac{\beta}{4\pi Z}=\int_0^R\left(r-\frac{D r^2}{Z}\right)dr=\frac{R^2}2-\frac{DR^3}{3Z}=2-\frac89=1.1111\ \text{bohr}^2.$$
- *Soft core:* here $u=Z\,\mathrm{erfc}(r/a)/r+Be^{-r^2/a^2}$. Integration by parts gives
$$\int_0^\infty r\,\mathrm{erfc}(r/a)\,dr=\frac1{\sqrt\pi\,a}\int_0^\infty r^2e^{-r^2/a^2}dr=\frac{a^2}4 .$$
The volume integral of the Gaussian is $\pi^{3/2}a^3$. Together,
$$\frac{\beta}{4\pi Z}=\frac{a^2}4+\frac{\sqrt\pi\,Ba^3}{4Z}=0.2500+0.2954=0.5454\ \text{bohr}^2.$$

With $k_{TF}=0.98865$ bohr$^{-1}$, the screening terms are $1/k_{TF}^2=1.0231$ bohr$^2$ and $1/(12k_F^2)=0.1414$ bohr$^2$. For the empty core with Lindhard screening,

$$C=0.7200+1.0231-0.1414=1.6017\ \text{bohr}^2.$$

The well has $C=1.9928$ bohr$^2$ and the soft core $C=1.4271$ bohr$^2$. The program extracts the same coefficients from the numerical form factors.

The Lindhard-screened form factors, in hartree, are:

| $q/k_F$ | empty | well | soft |
|---|---|---|---|
| 0.05 | −0.1960 | −0.1959 | −0.1960 |
| 0.20 | −0.1892 | −0.1874 | −0.1900 |
| 0.50 | −0.1558 | −0.1466 | −0.1603 |
| 1.00 | −0.0784 | −0.0578 | −0.0924 |

The curves meet as $q\to0$, and the core with the largest $C$ rises fastest. At $q=0.2\,k_F$, where $q^2=0.02357$ bohr$^{-2}$, equation (8) gives for the empty core $-0.1964(1-0.0378)=-0.1890$ hartree, close to the tabulated value. At $q=k_F$ it gives about $-0.011$ hartree instead of $-0.078$ hartree. The two-term expansion is no longer useful there.

## (f) Adding local exchange

**Suppose the electrons also feel a local exchange potential $v_x(n)=-(3n/\pi)^{1/3}$. Does the limit change?**

**Solution.** To first order the exchange potential changes by $f_x\nu$, with $f_x=dv_x/dn$ taken at the mean density. The total effective potential is now

$$w=v+\left(\frac{4\pi}{q^2}+f_x\right)\nu,\qquad \nu=-N_0Fw .$$

Solving for $w$ and multiplying numerator and denominator by $q^2$,

$$w(q)=\frac{q^2v(q)}{q^2+(4\pi+q^2f_x)N_0F}\to\frac{-4\pi n}{4\pi N_0}=-\frac23E_F .$$

The finite kernel $f_x$ loses against the divergent Coulomb kernel, so the limit of the total potential is unchanged.

The division of this potential into parts does change. Since $\nu=-N_0Fw\to n$, the exchange part tends to $nf_x$. From $k_F^3=3\pi^2n$ one finds $v_x=-k_F/\pi$, and because $v_x\propto n^{1/3}$,

$$nf_x=\frac{dv_x}{d\ln n}=\frac{v_x}3=-\frac{k_F}{3\pi}.$$

The electrostatic part is the total minus the exchange part:

$$w_{\rm el}=w-f_x\nu\to-\frac23E_F+\frac{k_F}{3\pi}. \tag{9}$$

For the model this is $-0.19644+0.08145\approx-0.1150$ hartree. With exchange included, the value $-\tfrac23E_F$ therefore belongs to the total potential that acts on the electrons, not to its electrostatic part.

The program tests both limits with the density response obtained by diagonalization, extrapolated to $q=0$. For each of the three cores it finds $-0.1964$ hartree for the total and $-0.1150$ hartree for the electrostatic part.

## What the check program prints

Only the program's output is given here, without the listing.

```
Model metal
Z = 3, r_s = 2.50 bohr
core: empty radius = 1.20 bohr
core: well radius = 2.00 bohr, depth = 1.00 Ha
core: soft length = 1.00 bohr, Gaussian = 2.00 Ha
n = 0.015279 bohr^-3, omega = 196.350 bohr^3
k_F = 0.76766 bohr^-1, E_F = 0.29465 Ha
N0 = 0.077781 Ha^-1 bohr^-3, k_TF = 0.98865 bohr^-1
-(2/3)E_F = -0.19644 Ha = -5.345 eV
dE_F/dln n by differences = 0.19644 Ha
Response -chi0/N0: q/k_F, diagonalization, Lindhard
0.3  0.99247  0.99247
0.7  0.95811  0.95811
1.3  0.84441  0.84441
2.6  0.22972  0.22972
Lindhard-screened w(q) in Ha: q/k_F, epsilon, empty, well, soft
0.05  664.298  -0.19597  -0.19586  -0.19602
0.10  166.721  -0.19459  -0.19414  -0.19479
0.20  42.326  -0.18918  -0.18743  -0.18997
0.50  7.494  -0.15577  -0.14658  -0.16031
1.00  2.513  -0.07843  -0.05780  -0.09242
Bare v(q) at q = 0.05 k_F in Ha: empty, well, soft
-130.184  -130.109  -130.218
C in bohr^2: core, screening, numerical, formula
empty  Lindhard  1.6017  1.6017
empty  TF  1.7431  1.7431
well  Lindhard  1.9928  1.9928
well  TF  2.1342  2.1342
soft  Lindhard  1.4271  1.4271
soft  TF  1.5685  1.5685
q -> 0 from diagonalization, in Ha
core, total without exchange, total with, electrostatic with
empty  -0.19643  -0.19643  -0.11498
well  -0.19643  -0.19643  -0.11498
soft  -0.19643  -0.19643  -0.11498
electrostatic limit by formula = -0.11498 Ha
Real-space Thomas-Fermi volume average in Ha
empty  -0.19644
well  -0.19644
soft  -0.19644
valence 2 in the same gas: -0.13096 Ha
scaled limit by formula: -0.13096 Ha
verified
```
